\section*{How can one plot of squared crater diameter against log pulse energy give both the beam radius and the ablation threshold?}

I am working on an exercise about single-pulse ablation of thermal SiO$_2$ on silicon at 800 nm. The beam is Gaussian with a $1/e^2$ intensity radius $w$ that I am not told. The readings are made up for the exercise: $E$ is the pulse energy arriving at the surface and $D$ is the crater diameter.

\begin{center}
\begin{tabular}{cc}
$E$ ($\mu$J) & $D$ ($\mu$m) \\ \hline
4.0 & 19.6 \\
6.0 & 26.1 \\
9.0 & 32.2 \\
14.0 & 36.8 \\
20.0 & 41.0
\end{tabular}
\end{center}

I am supposed to use $D^2=2w^2\ln(F_0/F_{\rm th})$ with $F_0=2E/(\pi w^2)$, and I am stuck on four points.

\begin{enumerate}
\item Where do the two factors of 2 come from?
\item The unknown $w$ stands in front of the logarithm and also inside it. How can a straight line separate it from $F_{\rm th}$?
\item Suppose the oxide is excited by several photons at once. The excitation profile is then narrower than the beam. Should $w$ be replaced by a smaller radius?
\item How uncertain are the results if each diameter has an assumed standard error of 0.3 $\mu$m?
\end{enumerate}

\section*{Answer}

The slope of the line is $2w^2$, whatever the threshold is. Once the slope has fixed $w$, the energy at which the line reaches $D=0$ fixes $F_{\rm th}$. Multiphoton excitation leaves both statements intact, because the crater edge is still a contour of the incident fluence. Here is the derivation, starting from what has to be assumed.

\subsection*{Premises}

\begin{enumerate}
\item The beam meets a flat surface at normal incidence. In the plane of that surface its intensity is
\begin{equation}
I(r,t)=F_0\,f(t)\,e^{-2r^2/w^2},\qquad \int_{-\infty}^{\infty} f(t)\,dt=1 ,
\label{eq:beam}
\end{equation}
with the same $w$ and the same pulse shape $f(t)$ for all pulses. At $r=w$ the intensity is $e^{-2}$ times its value on the axis, which is the stated convention for $w$.
\item Each pulse strikes a fresh spot. The oxide thickness and the properties of oxide and silicon are uniform across the spot.
\item What happens at a point depends on the fluence incident at that point. Lateral transport of light, carriers and heat is left out until the outcome at that point is decided.
\item The local response is a continuous, strictly increasing function $G(F)$ of the local fluence. Material is removed where $G\ge G_{\rm c}$, and $G$ reaches the critical value $G_{\rm c}$ at some positive fluence.
\item $D$ is the diameter of the region from which material is removed.
\end{enumerate}

Fluence here means incident energy per unit area. Reflected light is included in it, so $F_{\rm th}$ is an incident threshold.

\subsection*{Step 1: from pulse energy to peak fluence}

Integrating (\ref{eq:beam}) over time gives the fluence profile
\begin{equation}
F(r)=F_0\,e^{-2r^2/w^2}.
\label{eq:profile}
\end{equation}
The time factor has integrated to one, so the fluence has the same $1/e^2$ radius as the intensity, and $F_0$ is the fluence on the axis.

The pulse energy is the integral of this profile over the surface. With rings of area $2\pi r\,dr$ and the substitution $u=2r^2/w^2$, for which $r\,dr=w^2\,du/4$,
\begin{equation}
E=\int_0^\infty F_0\,e^{-2r^2/w^2}\,2\pi r\,dr
=\frac{\pi w^2F_0}{2}\int_0^\infty e^{-u}\,du
=\frac{\pi w^2F_0}{2}.
\label{eq:energy}
\end{equation}
Hence
\begin{equation}
F_0=\frac{2E}{\pi w^2}.
\label{eq:peak}
\end{equation}
This is the first factor of 2. Dividing $E$ by the disk area $\pi w^2$ would give $F_0/2$. If that quotient were used as the peak fluence, the threshold would come out at half its value.

\subsection*{Step 2: from the local response to a threshold fluence}

Since $G$ is continuous and strictly increasing and reaches $G_{\rm c}$, there is one fluence $F_{\rm th}$ with $G(F_{\rm th})=G_{\rm c}$. Monotonicity then gives
\begin{equation}
G(F)\ge G_{\rm c}\quad\Longleftrightarrow\quad F\ge F_{\rm th}.
\label{eq:threshold}
\end{equation}
The form of $G$ has dropped out. It determines the value of $F_{\rm th}$, but the edge of the crater is a contour of the incident fluence.

This settles your third point. Take $G=cF^k$ as a model of $k$-photon excitation, with a constant $c>0$. The response profile is
\begin{equation}
G(F(r))=cF_0^k\,e^{-2kr^2/w^2},
\end{equation}
so its $1/e^2$ radius is indeed $w/\sqrt{k}$. The critical value is $cF_{\rm th}^k$. Setting the two equal and solving for the squared diameter gives
\begin{equation}
D^2=4r^2=\frac{2w^2}{k}\,\ln\frac{F_0^k}{F_{\rm th}^k}
=2w^2\ln\frac{F_0}{F_{\rm th}} .
\end{equation}
The factor $1/k$ from the narrower profile cancels the factor $k$ from the logarithm. The radius to use is that of the beam.

\subsection*{Step 3: the edge of the crater}

The profile (\ref{eq:profile}) falls strictly with $r$. If $F_0>F_{\rm th}$, the condition $F(r)\ge F_{\rm th}$ therefore selects a disk, and its edge $r=D/2$ satisfies
\begin{equation}
F_0\,e^{-2(D/2)^2/w^2}=F_{\rm th}.
\end{equation}
The exponent equals $-D^2/(2w^2)$. Taking logarithms gives
\begin{equation}
D^2=2w^2\ln\frac{F_0}{F_{\rm th}},\qquad F_0>F_{\rm th}.
\label{eq:crater}
\end{equation}
This prefactor is your second factor of 2. It arises as 4, from $D^2=4r^2$, divided by the 2 in the Gaussian exponent. For $F_0<F_{\rm th}$ no point reaches the threshold and there is no crater.

\subsection*{Step 4: why the line separates the two unknowns}

Insert (\ref{eq:peak}) into (\ref{eq:crater}) and define the threshold energy
\begin{equation}
E_{\rm th}=\frac{\pi w^2F_{\rm th}}{2}.
\label{eq:eth}
\end{equation}
Then
\begin{equation}
D^2=2w^2\left(\ln E-\ln E_{\rm th}\right),
\label{eq:line}
\end{equation}
where both energies inside the logarithms are divided by the same unit, here 1 $\mu$J.

The $w$ inside the original logarithm has moved into $E_{\rm th}$. It is the same for all pulses, so it shifts the line along the $\ln E$ axis without tilting it. With $x=\ln E$, slope $b$ and zero crossing $x_0=\ln E_{\rm th}$,
\begin{equation}
w=\sqrt{\frac{b}{2}},\qquad
F_{\rm th}=\frac{2E_{\rm th}}{\pi w^2}=\frac{4\,e^{x_0}}{\pi b},
\label{eq:invert}
\end{equation}
with $e^{x_0}$ carrying the energy unit.

One crater gives one equation for two unknowns. Two craters made with different energies $E_1$ and $E_2$ are enough, since subtracting their equations removes $E_{\rm th}$:
\begin{equation}
w^2=\frac{D_2^2-D_1^2}{2\ln(E_2/E_1)}.
\end{equation}

Two consequences concern the energy axis. If the energy meter reads $qE$ instead of $E$, with a constant $q>0$, all $x$ values shift by $\ln q$. The slope and $w$ stay the same, while $E_{\rm th}$ and $F_{\rm th}$ are multiplied by $q$. If you plot against $\log_{10}E$, the slope becomes $2w^2\ln 10$, because $\ln E=\ln 10\,\log_{10}E$.

\subsection*{Step 5: what the oxide thickness does}

The threshold belongs to the whole stack. To see this in a simple case, let the absorption be linear, let the stack absorb a fraction $A$ of the incident fluence, and let removal begin at a fixed absorbed fluence $F_{\rm c}$. Then $AF_{\rm th}=F_{\rm c}$. For two oxide thicknesses with absorbed fractions $A_1$ and $A_2$, the same $F_{\rm c}$ and the same pulse energy, (\ref{eq:crater}) gives
\begin{equation}
D_1^2-D_2^2=2w^2\ln\frac{A_1}{A_2},
\end{equation}
provided both stacks are above threshold. The two lines share $w$ and hence the slope. If $A_1\ne A_2$, they are parallel and differ in $F_{\rm th}$.

\subsection*{Step 6: fitting several craters}

Take the energies as known and let the diameter errors be independent, with zero mean and the same standard deviation $s$. Write $y_i=D_i^2$. To first order an error $\delta D_i$ changes $y_i$ by $2D_i\,\delta D_i$, so the standard deviation of $y_i$ is $2D_is$. The points on the plot therefore have unequal errors, although the diameters have equal ones.

Weighting each squared residual by the inverse variance, and dropping the common factor $1/(4s^2)$, which does not move the minimum, we minimise
\begin{equation}
Q(a,b)=\sum_i p_i\,(y_i-a-bx_i)^2,\qquad p_i=\frac{1}{D_i^2}.
\label{eq:q}
\end{equation}
Define the sum of weights and the weighted means
\begin{equation}
P=\sum_i p_i,\qquad X=\frac1P\sum_i p_ix_i,\qquad Y=\frac1P\sum_i p_iy_i .
\end{equation}
The condition $\partial Q/\partial a=0$ gives $a=Y-bX$: the line passes through the point $(X,Y)$. Insert this in $\partial Q/\partial b=0$ and subtract $X$ times the first condition. The result is
\begin{equation}
b=\frac1S\sum_i p_i(x_i-X)(y_i-Y),\qquad S=\sum_i p_i(x_i-X)^2 .
\label{eq:b}
\end{equation}
If at least two energies differ, $S>0$ and the quadratic form $Q$ is strictly convex, so this stationary point is its minimum. The zero crossing is
\begin{equation}
x_0=-\frac ab=X-\frac Yb .
\label{eq:x0}
\end{equation}

\subsection*{Step 7: the uncertainties}

The weights contain the measured diameters, so they carry errors too. In the two minimum conditions each weight multiplies a residual, and the residuals vanish for error-free data. A change of the weights therefore has no first-order effect on $a$ and $b$, and we may hold the weights fixed.

The variance of $y_i$ is $4s^2/p_i$. From the definitions of $Y$ and $b$ it follows that
\begin{equation}
\sigma_Y^2=\frac{4s^2}{P},\qquad \sigma_b^2=\frac{4s^2}{S},\qquad
{\rm cov}(Y,b)=\frac{4s^2}{PS}\sum_i p_i(x_i-X)=0 .
\end{equation}
The last sum vanishes by the definition of $X$.

For the radius, $w=\sqrt{b/2}$ gives $\delta w/w=\delta b/(2b)$, and hence
\begin{equation}
\frac{\sigma_w}{w}=\frac{s}{b\sqrt S}.
\label{eq:sw}
\end{equation}
For the threshold, (\ref{eq:invert}) and (\ref{eq:x0}) give $\ln F_{\rm th}=\ln(4/\pi)-\ln b+X-Y/b$, up to the logarithm of the units. Its first-order change is
\begin{equation}
\frac{\delta F_{\rm th}}{F_{\rm th}}=-\frac{\delta Y}{b}+(m-1)\frac{\delta b}{b},
\qquad m=\frac Yb=X-x_0 .
\end{equation}
Since $Y$ and $b$ are uncorrelated, the variances add:
\begin{equation}
\frac{\sigma_F}{F_{\rm th}}=\frac{2s}{b}\sqrt{\frac1P+\frac{(m-1)^2}{S}} .
\label{eq:sf}
\end{equation}

The number $m$ is the weighted mean of $\ln(E_i/E_{\rm th})$. At $m=1$, where the weighted geometric mean of the energies is $e$ times the threshold energy, a slope error does not affect $F_{\rm th}$ to first order. At $m=1$ a slightly steeper line through $(X,Y)$ raises $E_{\rm th}$ and the spot area $\pi w^2$ by the same relative amount to first order.

\subsection*{Numerical illustration: your readings}

Now put the five readings for the oxide on silicon at 800 nm into these formulas, with $x=\ln(E/1\,\mu{\rm J})$ and diameters in $\mu$m. The weighted means are $X=$ 1.90 and $Y=$ 785 $\mu$m$^2$. Equations (\ref{eq:b}) and (\ref{eq:x0}) give
\begin{equation}
b= 797 \ \mu{\rm m}^2,\qquad x_0= 0.913,\qquad E_{\rm th}= 2.49 \ \mu{\rm J}.
\end{equation}
From (\ref{eq:invert}), and with the assumed diameter error in (\ref{eq:sw}) and (\ref{eq:sf}),
\begin{equation}
w=( 20.0 \pm 0.2 )\ \mu{\rm m},\qquad
F_{\rm th}=( 0.398 \pm 0.004 )\ {\rm J/cm^2}.
\end{equation}
The fitted line predicts these diameters:

\begin{center}
\begin{tabular}{ccc}
$E$ ($\mu$J) & $D$ read ($\mu$m) & $D$ fitted ($\mu$m) \\ \hline
4.0 & 19.6 & 19.4 \\
6.0 & 26.1 & 26.5 \\
9.0 & 32.2 & 32.0 \\
14.0 & 36.8 & 37.1 \\
20.0 & 41.0 & 40.7
\end{tabular}
\end{center}

Each reading lies within two assumed standard errors of the fit. Here $m=$ 0.985, so the slope term in (\ref{eq:sf}) contributes less than one hundredth of what the $1/P$ term contributes to the variance of $F_{\rm th}$.

As a check at the highest energy, (\ref{eq:peak}) gives a peak fluence of 3.20 J/cm$^2$. The Gaussian profile at half the fitted diameter brings this down to 0.398 J/cm$^2$, which is the threshold found from the line. The radius and threshold are those of the made-up readings, not measured properties of thermal SiO$_2$ on silicon.